# Silver and gold: scalar and spin-orbit parts of the d9s2 excitation: a numerical check

```python
"""Excitation (n-1)d10 ns1 -> (n-1)d9 ns2 of Ag and Au.

Result under test: E_low = E_nr + delta_sc + delta_so, where
  E_nr      non-relativistic excitation energy,
  delta_sc  change due to spin-free (scalar) relativity,
  delta_so  change due to spin-orbit coupling, -zeta to first order,
  zeta      spin-orbit constant of the d shell, <V'/r>/(2 c^2).
Scalar small-core potentials (28 and 60 core electrons) give E_nr + delta_sc.
All-electron reference: spherical, spin-restricted, exchange-only LDA, solved
in a radial Gaussian basis without relativity, with the spin-free Dirac
Hamiltonian and with the full Dirac Hamiltonian. Atomic units inside.
"""
from itertools import combinations
import numpy as np
from scipy.constants import fine_structure, physical_constants
from scipy.interpolate import CubicSpline
from scipy.special import erf
from pyscf import gto, scf, cc, lib

lib.num_threads(1)
EV = physical_constants["Hartree energy in eV"][0]
C = 1.0 / fine_structure

# ---------------------------------------------------------------- radial grid
STEP = 0.03
x = np.arange(np.log(1e-8), np.log(50.0), STEP)
r = np.exp(x)
weight = r * STEP
MIN_EXPONENT = [0.015, 0.02, 0.03, 0.1]
N_BASIS = [32, 28, 22, 16]


class Channel:
    """Orthonormal basis for one l; kappa=None: no spin-orbit coupling.

    P: large-component functions, G: small-component functions (times 2c),
    generator: the functions from which the small component is derived.
    """

    def __init__(self, l, kappa):
        a = (MIN_EXPONENT[l] * 2.0 ** np.arange(N_BASIS[l]))[:, None]
        P = r ** (l + 1) * np.exp(-a * r**2)
        P /= np.sqrt(P**2 @ weight)[:, None]
        log_derivative = (l + 1) / r - 2 * a * r
        if kappa is None:
            parts = [(log_derivative - 1 / r) * P,
                     np.sqrt(l * (l + 1.0)) / r * P]
        else:
            parts = [(log_derivative + kappa / r) * P]
        self.k = len(parts)
        G = np.hstack(parts)
        T = 0.5 * (G * np.tile(weight, self.k)) @ G.T
        S = (P * weight) @ P.T
        X = np.linalg.inv(np.linalg.cholesky(S)).T
        Y = np.linalg.inv(np.linalg.cholesky(T / (2 * C**2))).T
        self.P, self.G, self.generator = X.T @ P, Y.T @ G, Y.T @ P
        self.T_LL, self.T_LS, self.T_SS = X.T @ T @ X, X.T @ T @ Y, Y.T @ T @ Y

    def solve(self, V, relativistic):
        """Energies and coefficients of large and small components."""
        VL = (self.P * (V * weight)) @ self.P.T
        if not relativistic:
            e, v = np.linalg.eigh(self.T_LL + VL)
            return e, v, None
        W = (self.G * np.tile(V * weight, self.k)) @ self.G.T
        H = np.block([[VL, self.T_LS],
                      [self.T_LS.T, W / (4 * C**2) - self.T_SS]])
        e, v = np.linalg.eigh(H)
        n = len(VL)
        return e[n:], v[:n, n:], v[n:, n:]


channels = {(l, None): Channel(l, None) for l in range(4)}
for l in range(4):
    channels[(l, -l - 1)] = Channel(l, -l - 1)
    if l:
        channels[(l, l)] = Channel(l, l)


def radial_lda(charge, occupation, relativistic, u=None, semilocal=None):
    """Self-consistent atom; u is r times the screening potential."""
    if u is None:
        if semilocal is None:
            u = (charge - 1) * (1 - (1 + 0.6 * charge ** (1 / 3) * r) ** -2)
        else:
            u = (charge - 1) * erf(r)
    us, fs = [], []
    for _ in range(200):
        screen = u / r
        rho, band, levels, outer_d = np.zeros_like(r), 0.0, {}, None
        for key, electrons in occupation.items():
            if not electrons:
                continue
            V = -charge / r + screen
            if semilocal is not None:
                V = V + semilocal[key[0]]
            ch = channels[key]
            e, A, B = ch.solve(V, relativistic)
            levels[key] = e[len(electrons) - 1]
            for i, n in enumerate(electrons):
                band += n * e[i]
                rho += n * (A[:, i] @ ch.P) ** 2
                if relativistic:
                    q = (B[:, i] @ ch.G).reshape(ch.k, -1)
                    rho += n * (q**2).sum(axis=0) / (4 * C**2)
            if key == (2, None) and relativistic:
                outer_d = (B[:, len(electrons) - 1] @ ch.generator, V)
        inner = CubicSpline(x, rho * r).antiderivative()(x)
        outer = CubicSpline(x, rho).antiderivative()(x)
        hartree = inner / r + outer[-1] - outer
        ex = -0.75 * (3 / np.pi * rho / (4 * np.pi * r**2)) ** (1 / 3)
        energy = band + (rho * (0.5 * hartree + ex - screen)) @ weight
        f = r * (hartree + 4 / 3 * ex) - u
        if np.abs(f).max() < 1e-5:
            zeta = None
            if outer_d is not None:
                orbital, V = outer_d
                slope = np.gradient(V, STEP)
                zeta = (slope / r * orbital**2).sum() * STEP / (2 * C**2)
            return dict(E=energy, u=u, levels=levels, zeta=zeta)
        us.append(u)
        fs.append(f)
        us, fs = us[-7:], fs[-7:]
        if len(fs) < 5:
            u = u + 0.3 * f
        else:
            dF, dU = np.diff(fs, axis=0), np.diff(us, axis=0)
            g = np.linalg.lstsq(dF.T, f, rcond=None)[0]
            u = u + 0.3 * f - g @ (dU + 0.3 * dF)
    raise AssertionError("radial LDA not converged")


def scalar_occupation(full, ns, nd):
    s, p, d, f = full
    return {(0, None): [2] * s + [ns], (1, None): [6] * p,
            (2, None): [10] * d + [nd], (3, None): [14] * f}


def dirac_occupation(full, ns, d_three_half, d_five_half):
    s, p, d, f = full
    return {(0, -1): [2] * s + [ns], (1, 1): [2] * p, (1, -2): [4] * p,
            (2, 2): [4] * d + [d_three_half],
            (2, -3): [6] * d + [d_five_half],
            (3, 3): [6] * f, (3, -4): [8] * f}


# ------------------------- test: hydrogen-like Dirac levels, closed expression
def sommerfeld(Z, n, kappa):
    gamma = np.sqrt(kappa**2 - (Z / C) ** 2)
    return C**2 * ((1 + (Z / C / (n - abs(kappa) + gamma)) ** 2) ** -0.5 - 1)


bare = -79 / r
e1s = channels[(0, -1)].solve(bare, True)[0][0]
assert abs(e1s / sommerfeld(79, 1, -1) - 1) < 1e-3  # finite Gaussian exponents
split_3d = (channels[(2, -3)].solve(bare, True)[0][0]
            - channels[(2, 2)].solve(bare, True)[0][0])
exact_3d = sommerfeld(79, 3, -3) - sommerfeld(79, 3, 2)
assert abs(split_3d / exact_3d - 1) < 5e-3

# --------------------- test: d9 levels from explicit nine-electron determinants
m = np.arange(2, -3, -1)
l_plus = np.diag(np.sqrt(6.0 - m[1:] * (m[1:] + 1)), 1)
s_plus = np.array([[0.0, 1.0], [0.0, 0.0]])
ls = (np.kron(np.diag(m), np.diag([0.5, -0.5]))
      + 0.5 * (np.kron(l_plus, s_plus.T) + np.kron(l_plus.T, s_plus)))
dets = list(combinations(range(10), 9))
H9 = np.zeros((10, 10))
for col, det in enumerate(dets):
    for pos, q in enumerate(det):
        rest = det[:pos] + det[pos + 1:]
        for p in set(range(10)) - set(rest):
            place = sum(o < p for o in rest)
            row = dets.index(tuple(sorted(rest + (p,))))
            H9[row, col] += (-1) ** (pos + place) * ls[p, q]
d9_levels = np.linalg.eigvalsh(H9)
assert np.allclose(d9_levels, [-1.0] * 6 + [1.5] * 4, atol=1e-12)


# -------------------------------------------------- small-core potentials, CCSD
def semilocal_potential(ecp_data):
    terms = {}
    for l, powers in ecp_data[1]:
        value = np.zeros_like(r)
        for power, primitives in enumerate(powers):
            for prim in primitives:
                value += prim[1] * r ** (power - 2.0) * np.exp(-prim[0] * r**2)
        terms[l] = value
    zero = np.zeros_like(r)
    return [terms.get(-1, zero) + terms.get(l, zero) for l in range(4)]


def correlated_energy(mol, excited):
    """UHF and CCSD total energies of d9s2 (excited) or d10s1."""
    mf = scf.UHF(mol)
    mf.chkfile = None
    occ = {k: (1, 1) for k in ("B1g", "B2g", "B3g", "B1u", "B2u", "B3u")}
    occ["Ag"] = (4, 4) if excited else (4, 3)
    if excited:
        occ["B1g"] = (1, 0)
    mf.irrep_nelec = occ
    mf.conv_tol, mf.max_cycle = 1e-9, 200
    mf.kernel()
    assert mf.converged and abs(mf.spin_square()[0] - 0.75) < 0.02
    for e in mf.mo_energy:  # the four frozen orbitals are (n-1)s and (n-1)p
        assert e[:4].max() < -1.2 < e[4:].min()
    solver = cc.UCCSD(mf, frozen=4)
    solver.incore_complete = True
    solver.conv_tol, solver.conv_tol_normt, solver.max_cycle = 1e-5, 1e-3, 80
    solver.kernel()
    assert solver.converged
    return np.array([mf.e_tot, solver.e_tot])


atoms = {"Ag": dict(Z=47, full=(4, 3, 1, 0), given=3.75),
         "Au": dict(Z=79, full=(5, 4, 2, 1), given=1.14)}
print("d9 levels / zeta: J=5/2 %.2f, J=3/2 %.2f" % (d9_levels[0], d9_levels[-1]))
result = {}
for name, atom in atoms.items():
    Z, full = atom["Z"], atom["full"]
    ground, excited = (scalar_occupation(full, 1, 10),
                       scalar_occupation(full, 2, 9))
    nr0 = radial_lda(Z, ground, False)
    nr1 = radial_lda(Z, excited, False, nr0["u"])
    sf0 = radial_lda(Z, ground, True, nr0["u"])
    sf1 = radial_lda(Z, excited, True, sf0["u"])
    d0 = radial_lda(Z, dirac_occupation(full, 1, 4, 6), True, sf0["u"])
    d52 = radial_lda(Z, dirac_occupation(full, 2, 4, 5), True, sf1["u"])
    d32 = radial_lda(Z, dirac_occupation(full, 2, 3, 6), True, d52["u"])
    E_nr = (nr1["E"] - nr0["E"]) * EV
    E_sf = (sf1["E"] - sf0["E"]) * EV
    E_dirac = (d52["E"] - d0["E"]) * EV
    splitting = (d32["E"] - d52["E"]) * EV
    zeta = sf1["zeta"] * EV
    so = E_dirac - E_sf
    remainder = so + 0.4 * splitting

    mol = gto.M(atom=name + " 0 0 0", basis="def2-tzvpp", ecp="def2-tzvpp",
                spin=1, symmetry="D2h", verbose=0)
    ecp_data = next(iter(mol._ecp.values()))
    active = Z - ecp_data[0]
    assert active == mol.nelectron == 19
    U = semilocal_potential(ecp_data)
    p0 = radial_lda(active, scalar_occupation((1, 1, 0, 0), 1, 10), False,
                    semilocal=U)
    p1 = radial_lda(active, scalar_occupation((1, 1, 0, 0), 2, 9), False,
                    p0["u"], semilocal=U)
    E_ecp = (p1["E"] - p0["E"]) * EV
    hf, ccsd = (correlated_energy(mol, True)
                - correlated_energy(mol, False)) * EV

    s_nr, s_sf = nr0["levels"][(0, None)], sf0["levels"][(0, None)]
    d_nr, d_sf = nr0["levels"][(2, None)], sf0["levels"][(2, None)]
    print(f"{name}: core {ecp_data[0]}, active {active} electrons, "
          f"{mol.nao} basis functions")
    print(f"{name} outer s level, non-rel / spin-free: {s_nr:.4f} / {s_sf:.4f} Ha")
    print(f"{name} outer d level, non-rel / spin-free: {d_nr:.4f} / {d_sf:.4f} Ha")
    print(f"{name} LDA excitation, non-relativistic: {E_nr:.3f} eV")
    print(f"{name} LDA excitation, spin-free Dirac: {E_sf:.3f} eV")
    print(f"{name} LDA excitation, Dirac, J=5/2: {E_dirac:.3f} eV")
    print(f"{name} scalar change delta_sc: {E_sf - E_nr:.3f} eV")
    print(f"{name} zeta from <V'/r>: {zeta:.3f} eV")
    print(f"{name} 5/2 zeta: {2.5 * zeta:.3f} eV")
    print(f"{name} Dirac splitting J=3/2 - J=5/2: {splitting:.3f} eV")
    print(f"{name} spin-orbit change delta_so: {so:.3f} eV")
    print(f"{name} delta_so beyond -2/5 splitting: {remainder:.3f} eV")
    print(f"{name} LDA excitation, small-core potential: {E_ecp:.3f} eV")
    print(f"{name} small-core UHF excitation: {hf:.3f} eV")
    print(f"{name} small-core CCSD excitation: {ccsd:.3f} eV")
    print(f"{name} CCSD + delta_so: {ccsd + so:.3f} eV")
    print(f"{name} given lowest level: {atom['given']:.2f} eV")
    print(f"{name} given level - delta_so: {atom['given'] - so:.3f} eV", flush=True)

    assert s_sf < s_nr and d_sf > d_nr
    assert E_sf < E_nr and so < 0
    assert abs(2.5 * zeta / splitting - 1) < 0.10  # higher orders in zeta
    assert abs(remainder) < 0.2
    # potentials not fitted to LDA; exchange is nonlinear in the density
    assert abs(E_ecp - E_sf) < min(0.3, 0.5 * abs(E_sf - E_nr))
    # no triples, triple-zeta basis, uncorrelated semicore
    assert abs(ccsd + so - atom["given"]) < 0.6
    result[name] = dict(nr=E_nr, sc=E_sf - E_nr, so=so, cc=ccsd,
                        given=atom["given"])

gap = {k: result["Ag"][k] - result["Au"][k] for k in result["Ag"]}
print(f"Ag-Au difference of given levels: {gap['given']:.2f} eV")
print(f"Ag-Au spin-orbit part: {gap['so']:.3f} eV")
print(f"Ag-Au scalar part, given - spin-orbit: {gap['given'] - gap['so']:.3f} eV")
print(f"Ag-Au scalar part, CCSD: {gap['cc']:.3f} eV")
print(f"Ag-Au total, CCSD + spin-orbit: {gap['cc'] + gap['so']:.3f} eV")
print(f"Ag-Au LDA non-relativistic difference: {gap['nr']:.3f} eV")
print(f"Ag-Au LDA scalar relativistic change: {gap['sc']:.3f} eV")
assert gap["cc"] > gap["so"] > 0
assert gap["sc"] > gap["so"] and gap["sc"] > abs(gap["nr"])
assert abs(gap["cc"] + gap["so"] - gap["given"]) < 0.5
print("checks complete")
```

Output:

```
d9 levels / zeta: J=5/2 -1.00, J=3/2 1.50
Ag: core 28, active 19 electrons, 56 basis functions
Ag outer s level, non-rel / spin-free: -0.1241 / -0.1386 Ha
Ag outer d level, non-rel / spin-free: -0.2521 / -0.2352 Ha
Ag LDA excitation, non-relativistic: 4.657 eV
Ag LDA excitation, spin-free Dirac: 3.649 eV
Ag LDA excitation, Dirac, J=5/2: 3.416 eV
Ag scalar change delta_sc: -1.008 eV
Ag zeta from <V'/r>: 0.238 eV
Ag 5/2 zeta: 0.595 eV
Ag Dirac splitting J=3/2 - J=5/2: 0.598 eV
Ag spin-orbit change delta_so: -0.233 eV
Ag delta_so beyond -2/5 splitting: 0.006 eV
Ag LDA excitation, small-core potential: 3.480 eV
Ag small-core UHF excitation: 3.709 eV
Ag small-core CCSD excitation: 3.989 eV
Ag CCSD + delta_so: 3.756 eV
Ag given lowest level: 3.75 eV
Ag given level - delta_so: 3.983 eV
Au: core 60, active 19 electrons, 56 basis functions
Au outer s level, non-rel / spin-free: -0.1284 / -0.1856 Ha
Au outer d level, non-rel / spin-free: -0.2583 / -0.2151 Ha
Au LDA excitation, non-relativistic: 4.459 eV
Au LDA excitation, spin-free Dirac: 1.369 eV
Au LDA excitation, Dirac, J=5/2: 0.764 eV
Au scalar change delta_sc: -3.090 eV
Au zeta from <V'/r>: 0.639 eV
Au 5/2 zeta: 1.597 eV
Au Dirac splitting J=3/2 - J=5/2: 1.618 eV
Au spin-orbit change delta_so: -0.605 eV
Au delta_so beyond -2/5 splitting: 0.042 eV
Au LDA excitation, small-core potential: 1.417 eV
Au small-core UHF excitation: 1.769 eV
Au small-core CCSD excitation: 1.967 eV
Au CCSD + delta_so: 1.362 eV
Au given lowest level: 1.14 eV
Au given level - delta_so: 1.745 eV
Ag-Au difference of given levels: 2.61 eV
Ag-Au spin-orbit part: 0.372 eV
Ag-Au scalar part, given - spin-orbit: 2.238 eV
Ag-Au scalar part, CCSD: 2.022 eV
Ag-Au total, CCSD + spin-orbit: 2.393 eV
Ag-Au LDA non-relativistic difference: 0.198 eV
Ag-Au LDA scalar relativistic change: 2.082 eV
checks complete
```
